**Hydrogenic radial nodes as eigenvalues of the Laguerre Jacobi matrix**

In atomic units, for nuclear charge $Z$ and reduced mass $\mu$, the $k=n-l-1$ nodes of $R_{nl}$ are $r_j=nx_j/(2Z\mu)$, where $x_j$ are the eigenvalues of the symmetric tridiagonal matrix $J_k$ with diagonal $a_i=2i+\alpha+1$, off-diagonal $b_i=\sqrt{i(i+\alpha)}$ and $\alpha=2l+1$; for fixed $\alpha>-1$ the zeros of $L_k^\alpha$ and $L_{k+1}^\alpha$ interlace strictly. The program asserts symbolically the Laguerre equation, the three-term recurrence and $\det(x-J_k)=(-1)^kk!\,L_k^\alpha$ for $k\le6$, the radial equation for three states and the Wronskian identity for 3p and 4p. Against 80-digit zeros of the explicit sum, for $k\le12$ and five values of $\alpha$, it asserts the eigenvalues, interlacing, the sum and product rules, the bidiagonal Cholesky factor, the eigenvectors, the weights $w_j$ (squared last eigenvector components), the partial-fraction form of $\pi_{k+1}/\pi_k$ with $\pi_k=\det(x-J_k)$, the pivot count and the perturbation bound. It also asserts the failure of strict interlacing at $\alpha=-1$ and $-3/2$, the bound $x_j<4n-4$ and interlacing in $r$ up to $n=30$, and agreement to $10^{-5}$ relative with a finite-difference radial Hamiltonian for five states. The output gives matrices, eigenvalues, weights, pivots and nodes for hydrogen 5p (2.834, 7.036, 13.956 Å) and 6p (2.788, 6.775, 12.799, 22.112 Å) with finite proton mass. For 40s it shows largest absolute deviations in $x$, from the 80-digit zeros rounded to double precision, of $2.1\times10^{-13}$ (symmetric solver), $1.4\times10^{-14}$ (bisection) and 12 (companion matrix), with a power-basis condition number of $1.4\times10^{17}$.

## Numerical check

```python
# Result under test (atomic units, nuclear charge Z, reduced mass mu):
# the nodes of R_nl are r_j = n x_j/(2 Z mu), x_j = eigenvalues of the k x k symmetric
# tridiagonal J_k, k = n-l-1, alpha = 2l+1, diagonal a_i = 2i+alpha+1 (i=0..k-1),
# off-diagonal b_i = sqrt(i(i+alpha)).  pi_k = (-1)^k k! L_k^alpha = det(x - J_k).
# For alpha > -1 the zeros of L_k and L_{k+1} interlace strictly; nodes in r of
# states n and n+1 with equal l interlace too.  w_j = (last eigenvector component)^2.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants as pc, m_e, m_p

mp.mp.dps = 80
eps = np.finfo(float).eps
rng = np.random.default_rng(1)

def monic_coeffs(k, al):
    """Ascending coefficients of pi_k from the explicit Laguerre sum."""
    out = []
    for m in range(k + 1):
        c = (-1) ** (k + m) * (factorial(k) // (factorial(k - m) * factorial(m)))
        for j in range(m + 1, k + 1):
            c = c * (al + j)
        out.append(c)
    return out

def horner(c, x):
    p, d = mp.mpf(0), mp.mpf(0)
    for a in reversed(c):
        d = d * x + p
        p = p * x + a
    return p, d

def diag_off(k, al):
    i = np.arange(k, dtype=float)
    return 2 * i + al + 1, np.sqrt(i[1:] * (i[1:] + al))

def jacobi(k, al):
    a, b = diag_off(k, al)
    return np.diag(a) + np.diag(b, 1) + np.diag(b, -1)

def jacobi_zeros(k, al):
    return np.linalg.eigvalsh(jacobi(k, al)) if k > 0 else np.array([])

def exact_zeros(k, al):
    """80-digit zeros of the explicit sum by Newton; checked to be k distinct zeros."""
    c = monic_coeffs(k, mp.mpf(al))
    zs = []
    for x0 in jacobi_zeros(k, al):
        x = mp.mpf(float(x0))
        for _ in range(6):
            p, d = horner(c, x)
            x -= p / d
        assert abs(p / d) < mp.mpf(10) ** -40
        zs.append(x)
    assert all(zs[j + 1] - zs[j] > 1e-3 for j in range(k - 1))
    return zs

def interlaced(x, y):
    return len(y) == len(x) + 1 and all(y[j] < x[j] < y[j + 1] for j in range(len(x)))

def nodes(n, l, Z, mu):
    return n * jacobi_zeros(n - l - 1, 2 * l + 1) / (2 * Z * mu)

def pivots(k, al, s):
    a, b = diag_off(k, al)
    q = [a[0] - s]
    for i in range(1, k):
        q.append(a[i] - s - b[i - 1] ** 2 / (q[-1] if q[-1] != 0 else 1e-300))
    return np.array(q)

def bisect(k, al, j, hi):
    lo = 0.0
    for _ in range(60):
        mid = 0.5 * (lo + hi)
        if np.sum(pivots(k, al, mid) < 0) > j:
            hi = mid
        else:
            lo = mid
    return 0.5 * (lo + hi)

# ---- symbolic tests
x, al, r, Zs, ms = sp.symbols('x alpha r Z mu', positive=True)
def pi_sym(k, a, v):
    return sum(c * v ** m for m, c in enumerate(monic_coeffs(k, a)))
def lag(k):
    return pi_sym(k, al, x) * sp.Rational((-1) ** k, factorial(k))
for k in range(1, 7):
    L = lag(k)
    assert sp.expand(x * sp.diff(L, x, 2) + (al + 1 - x) * sp.diff(L, x) + k * L) == 0
    assert sp.expand((k + 1) * lag(k + 1) - (2 * k + al + 1 - x) * L + (k + al) * lag(k - 1)) == 0
    J = sp.zeros(k, k)
    for i in range(k):
        J[i, i] = 2 * i + al + 1
        if i > 0:
            J[i, i - 1] = J[i - 1, i] = sp.sqrt(i * (i + al))
    det = (x * sp.eye(k) - J).det(method='berkowitz')
    assert sp.simplify(sp.expand(det - pi_sym(k, al, x))) == 0
def u_sym(n, l):
    X = 2 * Zs * ms * r / n
    return X ** (l + 1) * sp.exp(-X / 2) * pi_sym(n - l - 1, sp.Integer(2 * l + 1), X)
for n, l in [(3, 0), (5, 1), (5, 2)]:
    u = u_sym(n, l)
    res = -sp.diff(u, r, 2) / (2 * ms) + (l * (l + 1) / (2 * ms * r ** 2) - Zs / r + ms * Zs ** 2 / (2 * n ** 2)) * u
    assert sp.simplify(sp.expand(res * sp.exp(Zs * ms * r / n))) == 0
u, v = u_sym(3, 1), u_sym(4, 1)
W = u * sp.diff(v, r) - sp.diff(u, r) * v
dE = -ms * Zs ** 2 / 18 + ms * Zs ** 2 / 32
assert sp.simplify(sp.expand((sp.diff(W, r) - 2 * ms * dE * u * v) * sp.exp(7 * Zs * ms * r / 12))) == 0

# ---- matrix statements against zeros of the explicit sum
for a_ in [-0.9, 0.0, 1.0, 3.0, 7.0]:
    prev = []
    for k in range(1, 13):
        z = exact_zeros(k, a_)
        zf = np.array([float(t) for t in z])
        Jk = jacobi(k, a_)
        ev, V = np.linalg.eigh(Jk)
        assert np.max(abs(ev - zf)) < 100 * eps * (4 * k + 2 * abs(a_))
        assert interlaced(prev, z) and z[0] > 0
        prev = z
        assert abs(mp.fsum(z) - k * (k + mp.mpf(a_))) < 1e-40
        assert abs(mp.fprod(z) / mp.rf(mp.mpf(a_) + 1, k) - 1) < 1e-40
        i = np.arange(k)
        B = np.diag(np.sqrt(i + a_ + 1)) + np.diag(np.sqrt(i[1:]), -1)
        assert np.allclose(np.linalg.cholesky(Jk), B, atol=1e-11)
        cs = [monic_coeffs(m, mp.mpf(a_)) for m in range(k + 2)]
        bprod = np.concatenate([[1.0], np.cumprod(diag_off(k, a_)[1])])
        w = V[-1] ** 2
        for j in range(k):
            vec = np.array([float(horner(cs[m], z[j])[0]) for m in range(k)]) / bprod
            assert abs(abs(vec @ V[:, j]) / np.linalg.norm(vec) - 1) < 1e-11
            wj = float(horner(cs[k - 1], z[j])[0] / horner(cs[k], z[j])[1])
            assert wj > 0 and abs(wj - w[j]) < 1e-11
        for s in rng.uniform(-2, 4 * k + 2 * a_ + 5, 4):
            pk, dk = horner(cs[k], mp.mpf(s))
            pn, dn = horner(cs[k + 1], mp.mpf(s))
            f = s - (2 * k + a_ + 1) - k * (k + a_) * np.sum(w / (s - ev))
            assert abs(f - float(pn / pk)) < 1e-7 * (1 + abs(f))
            assert (dn * pk - pn * dk) / pk ** 2 > 1
            q = pivots(k, a_, s)
            assert np.sum(q < 0) == np.sum(zf < s)
            assert abs(q[-1] + float(pk / horner(cs[k - 1], mp.mpf(s))[0])) < 1e-7 * (1 + abs(q[-1]))
        dJ = rng.normal(size=(k, k)) * 1e-3
        dJ = dJ + dJ.T
        for lam in np.linalg.eigvalsh(Jk + dJ):
            assert np.min(abs(zf - lam)) <= np.linalg.norm(dJ, 2) + 1e-12
# the condition alpha > -1 is needed
assert monic_coeffs(2, -1)[0] == 0 and monic_coeffs(3, -1)[0] == 0
z1 = np.roots(monic_coeffs(1, -1.5)[::-1])
z2 = np.sort(np.roots(monic_coeffs(2, -1.5)[::-1]))
assert np.isrealobj(z2) and not interlaced(z1, z2)
# upper bound and interlacing in r
for n in range(1, 31):
    for l in range(n):
        if n - l > 1:
            assert jacobi_zeros(n - l - 1, 2 * l + 1)[-1] <= 4 * n - 4 - 1e-9
        assert interlaced(nodes(n, l, 1, 1), nodes(n + 1, l, 1, 1))

# ---- finite-difference radial Hamiltonian, Richardson-extrapolated in h^2
def fd(n, l, Z, mu):
    out = []
    for N in (350 * n * n, 700 * n * n):
        h = 7 * n * n / (Z * mu) / N
        g = h * np.arange(1, N)
        d = 1 / (mu * h * h) + l * (l + 1) / (2 * mu * g * g) - Z / g
        E, U = eigh_tridiagonal(d, np.full(N - 2, -0.5 / (mu * h * h)), select='i',
                                select_range=(n - l - 1, n - l - 1))
        U = U[:, 0]
        big = np.where(abs(U) > 1e-6 * abs(U).max())[0]   # drop the rounding-level tails
        g, U = g[big[0]:big[-1] + 1], U[big[0]:big[-1] + 1]
        j = np.where(U[:-1] * U[1:] < 0)[0]
        assert len(j) == n - l - 1
        out.append((E[0], g[j] - U[j] * h / (U[j + 1] - U[j])))
    return (4 * out[1][0] - out[0][0]) / 3, (4 * out[1][1] - out[0][1]) / 3

mu = 1 / (1 + m_e / m_p)
fdres = {}
for n, l, Z, m in [(3, 0, 1, 1.0), (4, 0, 2, 0.7), (5, 2, 3, 1.0), (5, 1, 1, mu), (6, 1, 1, mu)]:
    E, rn = fd(n, l, Z, m)
    assert abs(E / (-m * Z * Z / (2 * n * n)) - 1) < 1e-5
    assert np.max(abs(rn / nodes(n, l, Z, m) - 1)) < 1e-5
    fdres[(n, l)] = rn
assert interlaced(fdres[(5, 1)], fdres[(6, 1)])

# ---- worked example: hydrogen 5p and 6p
bohr = pc['Bohr radius'][0] * 1e10
hartree = pc['Hartree energy in eV'][0]
fmt = lambda a, p=6: ' '.join(f'{float(t):.{p}f}' for t in a)
print(f'Bohr radius = {bohr:.9f} angstrom; hartree = {hartree:.6f} eV')
print(f'reduced mass mu = {mu:.9f} m_e; bohr/mu = {bohr / mu:.9f} angstrom')
for n in (5, 6):
    l = 1
    k, a_ = n - l - 1, 2 * l + 1
    a, b = diag_off(k, a_)
    ev, V = np.linalg.eigh(jacobi(k, a_))
    bis = np.array([bisect(k, a_, j, 4 * n - 4) for j in range(k)])
    assert np.max(abs(bis - np.array([float(t) for t in exact_zeros(k, a_)]))) < 1e-12
    print(f'--- H {n}p: k = {k}, alpha = {a_}, E = {-mu * hartree / (2 * n * n):.6f} eV')
    print('diagonal a_i (dimensionless):', fmt(a, 0))
    print('b_i^2:', fmt(b ** 2, 0), '; b_i:', fmt(b))
    print('pi_k coefficients, x^0 upward:', monic_coeffs(k, a_))
    print('eigenvalues x_j:', fmt(ev))
    print(f'sum = {ev.sum():.6f}; product = {ev.prod():.6f}; bound 4n-4 = {4 * n - 4}')
    print('weights w_j:', fmt(V[-1] ** 2))
    print(f'scale n*bohr/(2 mu) = {n * bohr / (2 * mu):.6f} angstrom')
    print('nodes (angstrom):', fmt(nodes(n, l, 1, mu) * bohr, 5))
    print('nodes (bohr):', fmt(nodes(n, l, 1, mu), 5))
    print('finite-difference nodes (angstrom):', fmt(fdres[(n, l)] * bohr, 5))
z3 = exact_zeros(3, 3)
print('pi_2 at zeros of pi_3:', fmt([horner(monic_coeffs(2, 3), t)[0] for t in z3], 4))
print('pi_4 at zeros of pi_3:', fmt([horner(monic_coeffs(4, 3), t)[0] for t in z3], 4))
q = pivots(4, 3, 7.0)
print('pivots of J_4 at s = 7:', fmt(q), '; negative:', int(np.sum(q < 0)))
print(f's = 7 for 6p is r = {7 * 6 * bohr / (2 * mu):.5f} angstrom')
print('alpha = -3/2: zero of L_1:', fmt(z1), '; zeros of L_2:', fmt(z2))

# ---- 40s: Jacobi matrix against companion-matrix roots
n, k, a_ = 40, 39, 1
z = exact_zeros(k, a_)
zf = np.array([float(t) for t in z])
c = monic_coeffs(k, a_)
err_jac = np.max(abs(jacobi_zeros(k, a_) - zf))
err_bis = max(abs(bisect(k, a_, j, 4 * n - 4) - zf[j]) for j in range(k))
comp = np.roots([float(t) for t in c[::-1]])
err_comp = max(np.min(abs(zf - t)) for t in comp)
kappa = max(horner([abs(t) for t in c], t0)[0] / abs(t0 * horner(c, t0)[1]) for t0 in z)
assert max(err_jac, err_bis) < 100 * eps * (4 * n - 4)
assert kappa > 1e14 and err_comp > 1e6 * max(err_jac, eps)
print(f'--- H 40s: k = {k}; x_min = {zf[0]:.6f}; x_max = {zf[-1]:.6f}; bound = {4 * n - 4}')
sc = n * bohr / (2 * mu)
print(f'inner node = {zf[0] * sc:.5f} angstrom; outer node = {zf[-1] * sc:.3f} angstrom')
print(f'max error in x: Jacobi {err_jac:.1e}; bisection {err_bis:.1e}; companion {err_comp:.1e}')
print(f'largest power-basis condition number = {float(kappa):.1e}; machine eps = {eps:.1e}')
print('checks complete')
```

It prints:

```
Bohr radius = 0.529177211 angstrom; hartree = 27.211386 eV
reduced mass mu = 0.999455679 m_e; bohr/mu = 0.529465409 angstrom
--- H 5p: k = 3, alpha = 3, E = -0.543931 eV
diagonal a_i (dimensionless): 4 6 8
b_i^2: 4 10 ; b_i: 2.000000 3.162278
pi_k coefficients, x^0 upward: [-120, 90, -18, 1]
eigenvalues x_j: 2.141216 5.315517 10.543267
sum = 18.000000; product = 120.000000; bound 4n-4 = 16
weights w_j: 0.118956 0.295307 0.585737
scale n*bohr/(2 mu) = 1.323664 angstrom
nodes (angstrom): 2.83425 7.03596 13.95574
nodes (bohr): 5.35596 13.29603 26.37252
finite-difference nodes (angstrom): 2.83425 7.03596 13.95574
--- H 6p: k = 4, alpha = 3, E = -0.377730 eV
diagonal a_i (dimensionless): 4 6 8 10
b_i^2: 4 10 18 ; b_i: 2.000000 3.162278 4.242641
pi_k coefficients, x^0 upward: [840, -840, 252, -28, 1]
eigenvalues x_j: 1.755522 4.265606 8.057941 13.920932
sum = 28.000000; product = 840.000000; bound 4n-4 = 20
weights w_j: 0.062697 0.152343 0.287784 0.497176
scale n*bohr/(2 mu) = 1.588396 angstrom
nodes (angstrom): 2.78846 6.77547 12.79920 22.11196
nodes (bohr): 5.26943 12.80379 24.18699 41.78554
finite-difference nodes (angstrom): 2.78846 6.77547 12.79920 22.11196
pi_2 at zeros of pi_3: 3.1726 -4.9004 25.7278
pi_4 at zeros of pi_3: -57.1076 88.2081 -463.1005
pivots of J_4 at s = 7: -3.000000 0.333333 -29.000000 3.620690 ; negative: 2
s = 7 for 6p is r = 11.11877 angstrom
alpha = -3/2: zero of L_1: -0.500000 ; zeros of L_2: -0.207107 1.207107
--- H 40s: k = 39; x_min = 0.091780; x_max = 140.359594; bound = 156
inner node = 0.97189 angstrom; outer node = 1486.311 angstrom
max error in x: Jacobi 2.1e-13; bisection 1.4e-14; companion 1.2e+01
largest power-basis condition number = 1.4e+17; machine eps = 2.2e-16
checks complete
```
